# Interface Potential Step from Doubly Charged Oxygen Transfer in Gate Stacks, part 2

Doubly charged oxygen ions cross from a high-k oxide into SiO2 and leave charged vacancies behind. The question is how large the resulting potential step $V=\phi_{\text{high-k}}-\phi_{\text{SiO2}}>0$ is when the transfer stops. The ions are mobile during an anneal at temperature $T$ and frozen afterwards.

Each ion has charge $-q$ and each vacancy $+q$, with $q=2e$ and $e>0$. They lie in two sharp sheets a distance $d$ apart, in a medium of permittivity $\varepsilon=\varepsilon_0\varepsilon_r$. For $n$ transferred ions per area, the step and the smooth capacitor energy per area are

$$
V=\frac{qnd}{\varepsilon},\qquad w=\frac{q^2n^2d}{2\varepsilon}.
$$

Let $g(n)$ be the free energy released by the next ion, apart from the mean capacitor work. Minimizing the free energy per area $f(n)$, measured from the state without transfer, gives the general condition $qV=g(n)$. For constant $g$ this is $V=g/q=g/(2e)$.

The example has $g=0.60$ eV, $d=0.30$ nm, $\varepsilon_r=6$ and $10^{15}$ sites per cm². With constant $g$ it gives $V=0.30$ V, $n=0.166\ \text{nm}^{-2}$ and an internal field of 10 MV/cm. Also used below is

$$
K\equiv\frac{q^2d}{\varepsilon}=\frac{0.600\ \text{eV}}{0.1658\ \text{nm}^{-2}}=3.62\ \text{eV nm}^2 .
$$

The Coulomb energy of two charges $q$ at distance $d$ is $q^2/(4\pi\varepsilon d)=3.2$ eV. Since $nd^2=0.015$, the interface is a dilute set of separate dipoles, and the capacitor energy needs a second look.

The numerical output at the end also lists smooth-sheet variants treated earlier: a layer with relative permittivities 3.9 and 9 over half its thickness each, a dielectric that stiffens with field, a background field present while the ions are mobile, and sheets blurred along their normal.

### The repulsion of two pairs

The attraction between an ion and the vacancy opposite it is about 3.2 eV in this continuum estimate. At a 673 K anneal, $kT=0.058$ eV, and even a sideways shift of the ion by one site spacing of 0.316 nm costs 1.0 eV, so in this model the two stay together as a pair. Let $g_0$ be the energy released when one isolated pair forms, with its own attraction included. What remains is the interaction between different pairs.

Two parallel pairs at lateral distance $r$ have two like-charge separations $r$ and two unlike-charge separations $\sqrt{r^2+d^2}$. Their interaction energy is

$$
u(r)=\frac{2q^2}{4\pi\varepsilon}
\left(\frac1r-\frac1{\sqrt{r^2+d^2}}\right)>0 .
$$

For $r\gg d$, use $1/\sqrt{r^2+d^2}\simeq(1/r)(1-d^2/2r^2)$. The leading terms cancel and leave

$$
u(r)\simeq\frac{q^2d^2}{4\pi\varepsilon r^3},
$$

the repulsion of two dipoles standing side by side.

### When the capacitor energy is right

Place the pairs at random, without regard to one another. A given pair then sees a density $n$ at every distance, and its mean interaction energy is

$$
n\int_0^\infty2\pi r\,u(r)\,dr
=\frac{nq^2}{\varepsilon}\int_0^\infty\left(1-\frac r{\sqrt{r^2+d^2}}\right)dr .
$$

The integrand has the antiderivative $r-\sqrt{r^2+d^2}$. This tends to zero for large $r$ and equals $-d$ at $r=0$, so the integral is $d$. Each interaction belongs to two pairs, which gives a factor one half. The energy per area is

$$
\frac n2\,\frac{nq^2d}{\varepsilon}=\frac{q^2n^2d}{2\varepsilon}=w .
$$

Dilution alone therefore does not invalidate the capacitor formula. It holds on average for randomly placed pairs at any density.

The same integral shows where the energy comes from. The part due to distances larger than $R$ is the fraction

$$
p(R)=\frac{\sqrt{R^2+d^2}-R}{d}.
$$

Setting $p=\tfrac12$ gives $R^2+d^2=(R+d/2)^2$, hence $R=3d/4=0.225$ nm. Half of the capacitor energy comes from pairs closer than this. Yet $10^{15}$ sites per cm² on a square lattice are $1/\sqrt{10}=0.316$ nm apart, so such close neighbours do not exist.

If sites are filled at random but at most once, the mean interaction is the occupied fraction $n/N$ times the sum of $u$ over all other sites, where $N$ is the number of sites per area. For the example that sum gives 0.521 of the capacitor value.

The limits of $p$ show what smoothness requires. If neighbours are excluded within a radius $R\ll d$, then $p\simeq1-R/d$ and little is lost. If $R\gg d$, then $p\simeq d/(2R)$ and most of the capacitor energy is absent.

### Adding placement entropy alone

It is useful to change one thing at a time. Keep the full capacitor energy, and add the entropy of distributing the pairs over the sites. For an area $A$ the number of arrangements is the binomial coefficient of $NA$ sites and $nA$ pairs. With $\ln m!\simeq m\ln m-m$, the linear terms cancel and the entropy per area is

$$
s_c=k\left[N\ln N-n\ln n-(N-n)\ln(N-n)\right].
$$

Differentiate term by term. The second term gives $-\ln n-1$ and the third gives $+\ln(N-n)+1$, so

$$
\frac{ds_c}{dn}=k\ln\frac{N-n}{n}.
$$

Minimizing $-g_0n+w-Ts_c$ yields

$$
qV=g_0+kT\ln\frac{N-n}{n}.
$$

This is the general condition with a particular $g(n)$. For $g_0=0.60$ eV the solution is $n=0.226\ \text{nm}^{-2}$ and $V=0.409$ V. Inserting the density confirms it:

$$
0.600+0.0580\ln\frac{9.774}{0.226}=0.600+0.218=0.818\ \text{eV}=2e\times0.409\ \text{V}.
$$

Entropy favours transfer because the few pairs have many free sites. As $T\to0$ with $g_0>0$ the extra term disappears and the step returns to 0.30 V.

### Letting the pairs avoid one another

Random placement is not what the repulsion favours. The far form of $u$ equals $kT$ at the distance $r_T$ given by

$$
r_T^3=\frac{q^2d^2}{4\pi\varepsilon kT}=\frac{Kd}{4\pi kT}
=\frac{3.62\times0.30}{4\pi\times0.058}=1.49\ \text{nm}^3,
$$

so $r_T=1.14$ nm. Closer neighbours are suppressed. At the density of the constant-$g$ result the mean spacing is $1/\sqrt{0.166}=2.5$ nm, so there is ample room to keep apart. As a rough estimate, remove all neighbours within $r_T$ and leave the density uniform outside. The remaining fraction is $p(r_T)=(1.179-1.140)/0.30=0.13$. Most of the capacitor energy would not be paid.

A general bound points the same way. At fixed density, equilibrium minimizes the free energy over all distributions of pairs. Random single occupation is one such distribution, with interaction energy $0.521\,w$. The interaction part of the equilibrium free energy can therefore not exceed $0.521\,w$.

For a number, the pair model was sampled by the Metropolis method on a periodic lattice of $24\times24$ sites with area 57.6 nm². Pairs were created, removed and moved sideways. Creating one costs $-g_0$ plus its repulsion from all others, periodic images included. Two checks bear on the sampling. With $u$ replaced by a constant that reproduces the smooth capacitor energy, the sampled mean number was 12.99, and the explicit sum over all pair numbers gives 13.00. With the real $u$, runs started from an empty lattice and from one about 15 % full agreed in mean number within 3 %.

For $g_0=0.60$ eV the result is

$$
n=7.5\times10^{13}\ \text{cm}^{-2},\qquad V=1.36\ \text{V}.
$$

This is more than four times the value $g_0/(2e)=0.30$ V. The general condition $qV=g(n)$ still holds, with

$$
g(n)=g_0+kT\ln\frac{N-n}{n}+c(n).
$$

Here $c(n)$ is the difference between the smooth capacitor cost $qV$ of the next pair and the interaction free energy it really costs. At the sampled density the terms are

$$
2.72=0.60+0.15+1.97\ \text{eV}.
$$

The last term is called the correlation term below, but it has two sources. Single occupation of the sites alone gives $(1-0.521)\times2.72=1.30$ eV, and the remaining 0.67 eV comes from pairs avoiding one another. The next pair pays $2.72-1.97=0.75$ eV, only about 27 % of the smooth cost. Transfer therefore continues far beyond the point at which smooth sheets would stop it. The mean step across the interface is still $qnd/\varepsilon$, because averaging the charge along the plane restores Gauss's law for sheets. What changes is the local potential step at the places where new pairs form, which is smaller than the average step.

### Reading a step backwards

The relation is often wanted in reverse: a step is known and an energy is inferred from it. In the pair model, lower isolated-pair energies give these steps at the same temperature, distance, permittivity and site density:

- $g_0=0.30$ eV gives 0.94 V.
- $g_0=0$ gives 0.48 V.
- $g_0=-0.10$ eV gives 0.33 V. The last digit is not settled: a $40\times40$ lattice gives 0.32 V, which lowers the correlation term found below by about 0.01 eV.

The last case is instructive. An isolated transfer costs 0.10 eV, yet a step near 0.3 V forms. Its density follows from the proportionality of $n$ and $V$: $n=0.1658\times0.33/0.30=0.182\ \text{nm}^{-2}$. The entropy term is $0.058\ln(9.82/0.182)=0.23$ eV. Since $2eV=0.66$ eV, the correlation term is $0.66+0.10-0.23=0.53$ eV.

For sharp sheets and no background field during the anneal, a step $V$ thus determines $g(n)=2eV$ at the final coverage. It does not determine the energy of an isolated transfer. In this example the two differ by about 0.8 eV and even have opposite signs. A calculated isolated-pair energy should be inserted into $g/(2e)$ only if entropy and correlation have been added or shown to be small.

### Fluctuations of the frozen step

A small gate contains a finite number $M$ of pairs, and this number varies from gate to gate. Take first the uncorrelated model, with free energy $f(n)$ per area. For a gate of area $A$, the probability of $M=nA$ is proportional to $\exp[-Af(n)/kT]$. Near the minimum $n_*$,

$$
Af(n)\simeq Af(n_*)+\frac A2f''(n_*)\frac{(M-\langle M\rangle)^2}{A^2}.
$$

Comparison with a Gaussian, whose exponent is $-(M-\langle M\rangle)^2/(2\,\mathrm{var}\,M)$, gives

$$
\mathrm{var}\,M=\frac{AkT}{f''},
\qquad
f''=\frac{q^2d}{\varepsilon}+kT\left(\frac1n+\frac1{N-n}\right).
$$

The second part of $f''$ is minus $T$ times the derivative of $k\ln[(N-n)/n]$.

For a 20 nm square gate, $A=400$ nm² and $\langle M\rangle=90.4$. The terms of $f''$ are 3.62, 0.257 and 0.006 eV nm², which add to 3.88 eV nm². Hence

$$
\mathrm{var}\,M=\frac{400\times0.0580}{3.88}=5.98,
$$

a standard deviation of 2.45 pairs. One pair contributes $0.409\ \text{V}/90.4=4.52$ mV to the area-averaged step, so the step fluctuates by 11.1 mV. An explicit sum over all pair numbers gives the same value.

If the charge term is dropped, $f''=kTN/[n(N-n)]$ and $\mathrm{var}\,M=An(1-n/N)$. For $n\ll N$ this is the variance $\langle M\rangle$ of independent placement, which would give $4.52\sqrt{90.4}=43$ mV. The electrostatic cost of excess pairs reduces the fluctuation by about a factor of four.

Correlated pairs can be treated through the response of their number to $g_0$. The weight of a state with $M$ pairs contains $\exp(g_0M/kT)$. Differentiating the mean number gives

$$
\frac{\partial\langle M\rangle}{\partial g_0}
=\frac{\langle M^2\rangle-\langle M\rangle^2}{kT}.
$$

Let $v=qd/(\varepsilon A)=4.52$ mV be the step per pair. Then $V=v\langle M\rangle$, and the variance of the step is

$$
v^2\,\mathrm{var}\,M=v\,kT\,\frac{\partial V}{\partial g_0}.
$$

Between $g_0=0.30$ and 0.60 eV the sampled step rises by 0.42 V, an average slope of 1.4 V/eV. The formula needs the slope at 0.60 eV itself, which is slightly lower, about 1.3 V/eV. Using the average changes the result by less than 1 mV. This gives a standard deviation of

$$
\sqrt{0.00452\times0.058\times1.4}\ \text{V}=0.019\ \text{V}.
$$

The number variance sampled at 0.60 eV, scaled in proportion to area, also gives about 19 mV. That is larger than the uncorrelated 11 mV, because site exclusion and mutual avoidance both lower the cost of adding pairs and so make the layer easier to compress. Relative to the step it is smaller: 1.4 % against 2.7 %. At fixed $n$, both voltages scale as $A^{-1/2}$ as long as edges are neglected. For correlated pairs, a 20 nm gate cut from a wider layer fluctuates somewhat more, about 22 mV, because pairs near its edge can lie on either side of it at little cost. The uncorrelated 11 mV holds only for a layer of exactly the gate's area. In that model the energy depends on the total number of pairs alone, so a gate cut from a much wider layer comes close to the 43 mV of independent placement. The two values describe the number of pairs frozen in at the anneal temperature, not the whole threshold variation of a transistor.

### Beside a real gate stack

Steps at Al2O3/SiO2 interfaces are roughly a few tenths of a volt, and oxygen transfer is one proposed origin. With the gate on the high-k side, the sign used here raises the flat-band voltage by $V$. The constant-$g$ value of 0.30 V is in that range, but $g=0.60$ eV was chosen and does not predict it. Its internal field of 10 MV/cm is already near the rough breakdown field of thick SiO2. The sampled 1.36 V would imply 45 MV/cm, far outside the range in which a linear dielectric and vacancies of fixed charge can be trusted. Setting $g$ equal to the isolated-pair energy is a further weak point: within the pair model, dropping that assumption moves the step from 0.30 to 1.36 V. The pair model has its own limits. It uses a continuum permittivity at atomic distances and omits image charges, shared relaxation of neighbouring pairs and electron capture by vacancies. Its result shows how sensitive the step is to the meaning of $g$, and should not be used as a design value.

The remaining values are in the numerical output below.

## Computed values

```
Energy released per ion g: 0.600 eV
Sheet distance d: 0.300 nm
Relative permittivity: 6.0
Site density: 1.00e+15 cm^-2
Anneal temperature: 673 K
Thermal energy kT: 0.0580 eV
Gate side: 20 nm
Ideal step g/(2e): 0.300 V
Step from numerical minimum: 0.30000 V
Ideal pair density: 1.658e+13 cm^-2
Fraction of sites used: 0.0166
Sheet charge: 5.31 uC/cm2
Layer capacitance: 17.71 uF/cm2
Internal field: 10.00 MV/cm
Released energy per area: 0.0995 eV/nm2
Stored energy per area: 0.0497 eV/nm2
Step where total energy returns to zero: 0.600 V
Pair density, permittivities 3.9 and 9: 1.504e+13 cm^-2
Pair density, stiffening dielectric: 1.131e+13 cm^-2
Step, stiffening dielectric: 0.300 V
Background field: 1.0 MV/cm
Dipole step in background field: 0.270 V
Sheet blur (standard deviation): 0.050 nm
Step with blurred sheets: 0.369 V
Random-pair energy / capacitor energy: 1.000000
Same ratio, one pair per site: 0.521
Step with entropy, uncorrelated: 0.409 V
Pair density with entropy: 2.261e+13 cm^-2
Mean pairs in gate, uncorrelated: 90.4
Step fluctuation, uncorrelated: 11.1 mV
Step fluctuation, independent placement: 43.0 mV
Sampler mean pairs, flat repulsion: 12.99
Exact mean pairs, flat repulsion: 13.00
Sampled step, correlated pairs: 1.36 V
Sampled pair density: 7.51e+13 cm^-2
Internal field, correlated pairs: 45 MV/cm
2eV of correlated pairs: 2.72 eV
  part from isolated-pair energy: 0.60 eV
  part from placement entropy: 0.15 eV
  part from correlation: 1.97 eV
Step fluctuation, correlated (rough): 19 mV
Sampled step for pair energy 0.30 eV: 0.94 V
Sampled step for pair energy 0.00 eV: 0.48 V
Sampled step for pair energy -0.10 eV: 0.33 V
```
